# Piecewise Linear Ensemble Energy and Its Slopes at Integer Electron Number, part 1

(Sections cited here and not found follow in the second part.)

## First half: derivation from density operators

### The result

Let $E_n$ be the lowest energy of $n$ electrons in the field of fixed nuclei, and let $E(N)$ be the lowest energy of an ensemble whose mean electron number is $N$. Suppose that the integer energies are convex,

$$
2E_n\le E_{n-1}+E_{n+1}\qquad\text{for every interior integer } n .
$$

Then, for an integer $M$ and $0\le w\le 1$,

$$
E(M+w)=(1-w)E_M+wE_{M+1}. \tag{1}
$$

Define the removal energy $I$ and the addition energy $A$ of the $M$-electron system by

$$
I=E_{M-1}-E_M,\qquad A=E_M-E_{M+1}.
$$

With this sign convention, $A$ is positive when adding an electron lowers the energy. The slopes of $E(N)$ on the two sides of $M$ are

$$
E'(M-0)=-I,\qquad E'(M+0)=-A, \tag{2}
$$

and the slope jumps at $M$ by the fundamental gap $I-A$.

Convexity is a condition of this result. It is supported by experience for atoms and molecules at fixed nuclei, but Coulomb repulsion alone does not guarantee it: six well-separated attractive centres with suitably chosen positions and small non-integer charges can give $2E_3>E_2+E_4$. For real nuclei, with integer charges, no general proof is known. Without it, $E(N)$ is still piecewise linear, but it is the lower convex hull of the points $(n,E_n)$ and may pass below some of them. The same hull construction is useful for defects in oxides when each charge state is given its own relaxed geometry instead of a common fixed one. An intermediate charge state can then be unstable.

### What a fractional electron number means

An isolated system has an integer number of electrons. A fractional mean arises when the system can exchange electrons with a reservoir: it is found with $M$ electrons in some observations and with $M+1$ in others. The coupling is assumed weak enough for its energy to be neglected, so that the Hamiltonian $H$ of the system alone determines the energy. If the coupling broadens the levels by an amount comparable with $I-A$, this description fails.

The state of such a system is a density operator $\Gamma$ on Fock space, the space that contains all electron numbers. It is positive semidefinite and has unit trace. With $\hat n$ the electron-number operator, the ensemble energy at zero temperature is

$$
E(N)=\min_{\Gamma}\{\operatorname{Tr}(\Gamma H):\ \operatorname{Tr}\Gamma=1,\ \operatorname{Tr}(\Gamma\hat n)=N\}. \tag{3}
$$

The nuclei, and hence the external potential, are the same for all $n$. A finite one-electron basis is used, so $n$ runs from $0$ to a largest value $n_{\max}$ and every minimum exists. In complete space an additional electron may prefer to leave for infinity. The minimum in a sector must then be read as an infimum, which need not be attained, and the lower bounds below remain valid.

### Reduction to the integer sectors

The Hamiltonian conserves electron number, $[H,\hat n]=0$. Let $P_n$ project onto the $n$-electron sector. Since $H$ does not connect different sectors,

$$
H=\sum_n P_nHP_n .
$$

Define the probability of finding $n$ electrons by $p_n=\operatorname{Tr}(\Gamma P_n)$. The two constraints in equation (3) become

$$
\sum_n p_n=1,\qquad \sum_n n\,p_n=N,\qquad p_n\ge0. \tag{4}
$$

By the definition of $E_n$, the operator $P_nHP_n-E_nP_n$ has no negative eigenvalue. The trace of the product of two positive semidefinite operators is not negative, so

$$
\operatorname{Tr}\!\left[\Gamma\,(P_nHP_n-E_nP_n)\right]\ge0,
$$

that is,

$$
\operatorname{Tr}(\Gamma P_nHP_n)\ge p_nE_n .
$$

Summing over $n$ gives

$$
\operatorname{Tr}(\Gamma H)\ge\sum_n p_nE_n. \tag{5}
$$

Blocks of $\Gamma$ that connect different electron numbers do not enter this energy. A coherent superposition of $M$ and $M+1$ electrons therefore has no energy advantage over an incoherent mixture with the same probabilities.

### The supporting line

It remains to find how small the right side of equation (5) can be. Write the energy increments as

$$
s_n=E_{n+1}-E_n .
$$

The convexity condition can be rearranged as $E_n-E_{n-1}\le E_{n+1}-E_n$, or $s_{n-1}\le s_n$. The increments never decrease as electrons are added.

Fix $N=M+w$ and consider the straight line through $(M,E_M)$ and $(M+1,E_{M+1})$. Its slope is $s_M$. For $n>M$,

$$
E_n-E_M=\sum_{k=M}^{n-1}s_k\ge(n-M)s_M,
$$

because each of the $n-M$ terms is at least $s_M$. For $n<M$,

$$
E_M-E_n=\sum_{k=n}^{M-1}s_k\le(M-n)s_M,
$$

because each of the $M-n$ terms is at most $s_M$. Changing the sign of the second inequality reverses it and gives the same form as the first. Thus, for every integer $n$,

$$
E_n\ge E_M+(n-M)s_M. \tag{6}
$$

Equality holds at $n=M$ and at $n=M+1$. The line supports the set of integer energies from below.

Multiply equation (6) by $p_n$ and sum. The constraints (4) give

$$
\begin{aligned}
\sum_n p_nE_n
&\ge E_M\sum_n p_n+s_M\sum_n(n-M)p_n\\
&=E_M+s_M(N-M)\\
&=E_M+ws_M .
\end{aligned}
$$

Together with equation (5), this bounds the energy of every allowed density operator:

$$
\operatorname{Tr}(\Gamma H)\ge E_M+w(E_{M+1}-E_M). \tag{7}
$$

The bound is attained. Let $|M\rangle$ and $|M+1\rangle$ be normalized ground states of the two sectors, and take

$$
\Gamma_w=(1-w)|M\rangle\langle M|+w|M+1\rangle\langle M+1|. \tag{8}
$$

Its trace is one. Its mean number is $(1-w)M+w(M+1)=M+w$, and its energy is $(1-w)E_M+wE_{M+1}$, which equals the right side of equation (7). This proves equation (1).

Convexity is also necessary if equation (1) is to hold on every segment. Suppose that $2E_M>E_{M-1}+E_{M+1}$ for some $M$. An equal mixture of the ground states with $M-1$ and $M+1$ electrons has mean number $M$ and an energy below $E_M$, so $E(M)=E_M$ is false.

### Slopes, density and simple limits

Differentiating equation (1) with respect to $w$ on the segment above $M$ gives $E_{M+1}-E_M=-A$. On the segment below $M$ the slope is $E_M-E_{M-1}=-I$. These are equations (2). The same segment can be named from either end: the addition energy of $M$ electrons is the removal energy of $M+1$ electrons.

The density of the state (8) is the corresponding average,

$$
n(\mathbf r)=(1-w)n_M(\mathbf r)+wn_{M+1}(\mathbf r). \tag{9}
$$

Its derivative with respect to $N$ is $n_{M+1}-n_M$ above $M$ and $n_M-n_{M-1}$ below it. An added electron and a removed electron can therefore occupy different regions. If $s_{M-1}<s_M<s_{M+1}$, equality in equation (6) occurs at $M$ and $M+1$ alone, so no other sector can take part in the minimum for $0<w<1$. A degenerate ground state still leaves a choice of density within its sector, and equation (9) refers to chosen ground states.

A single orbital with level $\epsilon$ and repulsion $U$ between its two electrons shows the origin of the kink. Here $E_0=0$, $E_1=\epsilon$ and $E_2=2\epsilon+U$. At $M=1$,

$$
I=-\epsilon,\qquad A=-\epsilon-U,\qquad I-A=U .
$$

For $U=0$ the two segments have equal slopes and the kink disappears. For $U<0$ convexity fails.

### When an integer is skipped

Let $C(N)$ be the lower convex hull of the points $(n,E_n)$, the largest convex function that lies on or below all of them. For any probabilities satisfying equation (4),

$$
\sum_np_nE_n\ge\sum_np_nC(n)\ge C(N).
$$

The first inequality holds because $C(n)\le E_n$, and the second because $C$ is convex. Each straight piece of the hull joins two of the points, and a mixture of the corresponding ground states attains it. Hence $E(N)=C(N)$ in general. If the hull passes below $E_M$, its slope is the same on both sides of $M$. When the hull touches $E_{M-1}$ and $E_{M+1}$, this slope is $\tfrac12(E_{M+1}-E_{M-1})$, the mean of $-I$ and $-A$. It differs from both, because $2E_M>E_{M-1}+E_{M+1}$ makes $-I$ greater than $-A$.

Lattice relaxation offers a route to this situation. Let a classical coordinate $Q$ have stiffness $K$ and couple linearly, with strength $g$, to the charge $m=n-n_0$ measured from a reference number $n_0$:

$$
E_n(Q)=E_n^{(0)}-gmQ+\tfrac12KQ^2 .
$$

Setting the derivative $-gm+KQ$ to zero gives $Q=gm/K$. Inserting this value gives

$$
E_n^{\mathrm{rel}}=E_n^{(0)}-\frac{g^2m^2}{K}+\frac{g^2m^2}{2K}
=E_n^{(0)}-\frac{g^2m^2}{2K}.
$$

The second difference of $m^2$ is $(m+1)^2+(m-1)^2-2m^2=2$. Relaxation therefore changes $E_{n+1}+E_{n-1}-2E_n$ by $-g^2/K$. If the electronic value is $U$, the relaxed value is $U-g^2/K$, which is negative for $g^2/K>U$. The energies at each fixed $Q$ remain convex in this model when $U>0$. The failure arises because every charge state has its own relaxed geometry.

### A metal–oxygen–metal cluster

A small interacting model makes the statements concrete. It has one orbital on an oxygen site and one on each of two metal sites, labelled 1 and 2. With $n_s$ the occupation of site $s$ and $\sigma$ the spin,

$$
\begin{aligned}
H={}&\sum_s\epsilon_sn_s+\sum_sU_sn_{s\uparrow}n_{s\downarrow}
+Vn_O(n_1+n_2)+V'n_1n_2\\
&-t\sum_{m=1,2}\sum_\sigma\left(c^\dagger_{O\sigma}c_{m\sigma}
+c^\dagger_{m\sigma}c_{O\sigma}\right).
\end{aligned}
$$

The round parameters, in eV, are $\epsilon_O=-14$, $\epsilon_1=\epsilon_2=-4$, $t=1$, $U_O=4$, $U_1=U_2=6$, $V=1$ and $V'=0.5$. Three orbitals with two spins give $2^6=64$ Fock states.

Two sectors can be checked by hand. One electron couples the oxygen orbital to the symmetric metal combination with strength $\sqrt2\,t$, so

$$
E_1=-9-\sqrt{5^2+2}=-14.196\ \text{eV}.
$$

With six electrons, all orbitals are full and hopping is blocked. The levels contribute $-44$ eV, the on-site repulsions $16$ eV, the metal–oxygen repulsions $8$ eV and the metal–metal repulsion $2$ eV, giving $E_6=-18$ eV.

Diagonalization gives $E_2=-24.54503$ eV and $E_3=-26.51950$ eV, and the energies from $n=0$ to $6$ are convex. Five decimals are kept here to compare separate calculations, not to suggest that the parameters describe a material this closely. For the reference $M=2$,

$$
\begin{aligned}
I&=-14.19615+24.54503=10.34888\ \text{eV},\\
A&=-24.54503+26.51950=1.97447\ \text{eV},\\
I-A&=8.37441\ \text{eV}.
\end{aligned}
$$

At $N=2.4$, equation (1) gives

$$
E(2.4)=0.6(-24.54503)+0.4(-26.51950)=-25.33482\ \text{eV}.
$$

The oxygen site holds 1.929 electrons at $n=2$ and 1.933 at $n=3$. The added electron thus resides almost entirely on the metal sites, whose combined occupation rises by $1-0.004=0.996$. This is the model counterpart of adding an electron to metal-derived states above a nearly full oxygen level.

Changing the metal repulsion to an effective attraction, $U_1=U_2=-2$ eV, breaks convexity at $n=3$ and also at $n=5$. Around $n=3$, the energies are $E_2=-24.548$, $E_3=-26.664$ and $E_4=-30.374$ eV. The equal mixture of two and four electrons has energy

$$
\tfrac12(-24.548-30.374)=-27.461\ \text{eV},
$$

which is $0.797$ eV below $E_3$. The slope through $N=3$ is $\tfrac12(E_4-E_2)=-2.913$ eV on both sides. It differs from $-I=-2.116$ eV and from $-A=-3.710$ eV for three electrons, as the hull requires.

## Second half: derivation from the thermal ensemble

### Symbols and results carried over

The operator $H$ is the number-conserving Hamiltonian at fixed nuclei, $\hat n$ is the electron number, and $E_n$ is the lowest energy with $n=0,\ldots,n_{\max}$ electrons. The increments are $s_n=E_{n+1}-E_n$, and convexity means $s_{n-1}\le s_n$. For $M$ electrons, $I=-s_{M-1}$ and $A=-s_M$. The ensemble energy $E(N)$ is the minimum of $\operatorname{Tr}(\Gamma H)$ over density operators with mean number $N$. The first half found $E(M+w)=E_M+ws_M$ for $0\le w\le1$ by drawing a line below the integer energies. The derivation below starts from thermal states and does not use that result.

### A lower bound for every chemical potential

Let $\mu$ be the chemical potential, the energy per electron at which the reservoir supplies electrons. Define

$$
K_\mu=H-\mu\hat n,\qquad
\Omega_0(\mu)=\lambda_{\min}(K_\mu)=\min_n(E_n-\mu n), \tag{10}
$$

where $\lambda_{\min}$ denotes the lowest eigenvalue. The last equality holds because $H$ and $\hat n$ have common eigenstates.

For any density operator with mean number $N$,

$$
\operatorname{Tr}(\Gamma H)=\operatorname{Tr}(\Gamma K_\mu)+\mu N
\ge\Omega_0(\mu)+\mu N ,
$$

since an average of $K_\mu$ cannot lie below its lowest eigenvalue. The left side does not depend on $\mu$, so the best such bound may be used:

$$
E(N)\ge G(N),\qquad
G(N)=\max_\mu[\Omega_0(\mu)+\mu N]. \tag{11}
$$

For $0<N<n_{\max}$ the maximum exists. Taking $n=0$ in equation (10) shows that the bracket is at most $E_0+\mu N$, which tends to $-\infty$ as $\mu\to-\infty$. Taking $n=n_{\max}$ shows that it is at most $E_{n_{\max}}-\mu(n_{\max}-N)$, which tends to $-\infty$ as $\mu\to+\infty$. The bracket is continuous, so it has a maximum at finite $\mu$.

The first derivation has proved that $E(N)$ is linear between neighbouring integers when the integer energies are convex, and the second has so far given the lower bound $E(N)\ge G(N)$. It remains to close this bound from above with thermal states and to recover the straight segments from the maximum over $\mu$.
